# Band Masses in the Roughness-Limited Mobility of a Hard-Wall Well: a program that tests the result

```python
"""
Roughness-limited mobility of the lowest subband in a hard-wall well.

Result under test (first Born order, no screening, k*Lam << 1, one rough wall):
    mu = e L^6 mz^2 / (pi^5 hbar Delta^2 Lam^2 mc md),   md = sqrt(mx my)
L: well width; Delta, Lam: rms height and correlation length of the roughness,
with correlation Delta^2 exp(-r^2/Lam^2); mz: confinement mass;
mc: conductivity mass; md: density-of-states mass. Equal masses cancel.
Working units: nm, eV, s, and masses in free-electron masses, unless a test
says hbar = 1.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0, airy, ai_zeros

HBAR = sc.hbar / sc.e                               # eV s
H2 = sc.hbar**2 / sc.m_e / sc.e * 1e18              # hbar^2/m0 in eV nm^2
pi = np.pi


def closed_mobility(L, Delta, Lam, mz, mc, md):
    """Closed formula, evaluated in SI, returned in cm^2/Vs."""
    nm = 1e-9
    top = sc.e * (L * nm)**6 * mz**2
    return 1e4 * top / (pi**5 * sc.hbar * (Delta * Lam * nm**2)**2 * mc * md)


def gaussian_spectrum(Delta, Lam):
    return lambda q: pi * Delta**2 * Lam**2 * np.exp(-(q * Lam)**2 / 4)


def wall_force(L, mz):
    return pi**2 * H2 / (mz * L**3)                 # eV/nm


def mobility_at_energy(E, mx, my, mz, L, spectrum, nphi=48):
    """Linearized Boltzmann equation on one energy contour, field along x."""
    phi = 2 * pi * (np.arange(nphi) + 0.5) / nphi
    kx = np.sqrt(2 * mx * E / H2) * np.cos(phi)
    ky = np.sqrt(2 * my * E / H2) * np.sin(phi)
    q = np.hypot(kx[:, None] - kx, ky[:, None] - ky)
    dos = np.sqrt(mx * my) / (2 * pi * H2)
    W = 2 * pi / HBAR * wall_force(L, mz)**2 * spectrum(q) * dos / nphi
    C = np.diag(W.sum(axis=1)) - W
    v = H2 / HBAR * kx / mx
    path = np.linalg.solve(C + W.max(), v)          # constant removes null vector
    return 1e-14 * np.mean(v * path) / E            # cm^2/Vs


xg, wg = np.polynomial.legendre.leggauss(80)
x_E, w_E = 15 * (xg + 1), 15 * wg                   # E/kT from 0 to 30


def minus_df(eta):
    return 0.25 / np.cosh((x_E - eta) / 2)**2


def thermal_mobility(mx, my, mz, L, spectrum, kT, eta):
    mu = np.array([mobility_at_energy(x * kT, mx, my, mz, L, spectrum)
                   for x in x_E])
    return np.sum(w_E * minus_df(eta) * x_E * mu) / np.log1p(np.exp(eta))


def strip_levels(k, G, a, mx, mz, nz=24, pmax=4):
    """Levels of a hard-wall strip 0 < z < 1 + a cos(G x), hbar = 1.
    Basis: sine functions stretched to the local width, times plane waves."""
    p = np.arange(-pmax, pmax + 1)
    kp = k + p * G
    theta = 2 * pi * np.arange(64) / 64
    h = 1 + a * np.cos(theta)
    w = -a * G * np.sin(theta) / h
    dp = p[:, None] - p
    wave = np.exp(-1j * dp[:, :, None] * theta)
    fourier = lambda f: (wave * f).mean(axis=2)
    t, wt = np.polynomial.legendre.leggauss(110)
    u, wt = (t + 1) / 2, wt / 2
    n = np.arange(1, nz + 1)[:, None]
    s = np.sqrt(2) * np.sin(n * pi * u)
    As = np.sqrt(2) * u * n * pi * np.cos(n * pi * u) + s / 2
    A, B = (s * wt) @ As.T, (As * wt) @ As.T
    H = np.kron(fourier(h**-2), np.diag((n[:, 0] * pi)**2)) / (2 * mz)
    H = H + (np.kron(np.diag(kp**2), np.eye(nz))
             + 1j * np.kron((kp[:, None] + kp) * fourier(w), A)
             + np.kron(fourier(w**2), B)) / (2 * mx)
    assert np.allclose(H, H.conj().T, atol=1e-8)
    return np.linalg.eigvalsh(H)


# --- Test: matrix element. The zone-boundary gap is force times amplitude.
amp = 0.004
gap_ratios = []
for G, mx, mz in [(1.0, 1.0, 1.0), (2.0, 0.19, 0.916), (4.0, 0.19, 0.916)]:
    e = strip_levels(G / 2, G, amp, mx, mz)
    gap_ratios.append((e[1] - e[0]) / (pi**2 / mz * amp))
assert np.allclose(gap_ratios, 1, atol=3e-3), gap_ratios

# --- Test: second-order shift of the effective wall by fast corrugation.
shift_ratios = []
for G, mx, mz in [(8.0, 1.0, 1.0), (5.0, 0.2, 1.0)]:
    shift = strip_levels(0.0, G, amp, mx, mz)[0] - pi**2 / (2 * mz)
    kappa = np.sqrt(mz / mx * G**2 - pi**2)
    shift_ratios.append(shift / (pi**2 / mz * amp**2 / 2 * kappa / np.tanh(kappa)))
assert np.allclose(shift_ratios, 1, atol=1e-2), shift_ratios

# --- Test: roughness spectrum from the correlation function.
for q in (0.0, 0.7, 2.0):
    num = quad(lambda r: 2 * pi * r * 0.04 * np.exp(-(r / 1.2)**2) * j0(q * r),
               0, 12)[0]
    assert abs(num - gaussian_spectrum(0.2, 1.2)(q)) < 1e-7

# --- Test: golden-rule rate on an elliptic band by an explicit sum (hbar = 1).
kxg = np.linspace(-3, 3, 1001)
kyg = np.linspace(-2, 2, 1001)
dE = kxg[:, None]**2 / 2 + kyg**2 / (2 * 0.3) - 0.5
cell = (kxg[1] - kxg[0]) * (kyg[1] - kyg[0]) / (2 * pi)**2
prob = [cell * np.sum((t * np.sinc(dE * t / (2 * pi)))**2) for t in (60., 120.)]
rate_ratio = (prob[1] - prob[0]) / 60 / np.sqrt(0.3)
assert abs(rate_ratio - 1) < 5e-3, rate_ratio

# --- Test: closed mobility against the Boltzmann solution, short correlation.
kT = sc.k * 300 / sc.e
Lam_s = 0.02
spec_s = gaussian_spectrum(0.24 / Lam_s, Lam_s)     # product Delta*Lam kept
iso_values, boltz_ratios = [], []
for mx, my, mz in [(0.05, 0.05, 0.05), (0.2, 0.2, 0.2), (1., 1., 1.),
                   (0.19, 0.19, 0.916), (0.916, 0.19, 0.19)]:
    for eta in (-4.0, 3.0):
        mux = thermal_mobility(mx, my, mz, 2.5, spec_s, kT, eta)
        muy = thermal_mobility(my, mx, mz, 2.5, spec_s, kT, eta)
        md, mc = np.sqrt(mx * my), 2 / (1 / mx + 1 / my)
        args = (2.5, 0.24 / Lam_s, Lam_s, mz)
        boltz_ratios.append((mux + muy) / 2 / closed_mobility(*args, mc, md))
        assert abs(mux / closed_mobility(*args, mx, md) - 1) < 3e-3
        if mx == my == mz:
            iso_values.append(mux)
assert np.allclose(boltz_ratios, 1, atol=3e-3), boltz_ratios
assert np.ptp(iso_values) / np.mean(iso_values) < 3e-3

# --- Test: first finite-correlation correction of a circular band.
k_t, Lam_t = 0.1, 1.0
E_t = H2 * k_t**2 / (2 * 0.2)
mu_t = mobility_at_energy(E_t, 0.2, 0.2, 0.2, 2.5, gaussian_spectrum(0.2, Lam_t))
coef = (mu_t / closed_mobility(2.5, 0.2, Lam_t, 0.2, 0.2, 0.2) - 1) / k_t**2
assert abs(coef - 0.75) < 0.02, coef

# --- Test: relative size of second-order roughness, on random surfaces.
rng = np.random.default_rng(7)
N, box, reps = 128, 40.0, 600                       # lengths in units of Lam
dA = (box / N)**2
qf = 2 * pi * np.fft.fftfreq(N, box / N)
qq = np.hypot(qf[:, None], qf)
S_unit = gaussian_spectrum(1.0, 1.0)(qq)
acc = 0.0
for _ in range(reps):
    fk = np.fft.fft2(rng.standard_normal((N, N))) * np.sqrt(S_unit / dA)
    prod = np.fft.ifft2(fk).real * np.fft.ifft2(qq * fk).real
    gk = np.fft.fft2(prod) * dA
    acc += np.mean([abs(gk[i])**2 for i in ((1, 0), (0, 1), (1, 1), (1, -1))])
second_coef = acc / reps / box**2 / pi              # expected 2
assert abs(second_coef / 2 - 1) < 0.12, second_coef

# --- Test: in a triangular well the wall force equals the applied force.
a1 = ai_zeros(1)[0][0]
norm = quad(lambda x: airy(x)[0]**2, a1, 15)[0]
for m in (0.1, 1.0):
    ell = (1 / (2 * m * 0.3))**(1 / 3)
    f_tri = airy(a1)[1]**2 / (ell**3 * norm) / (2 * m)
    assert abs(f_tri / 0.3 - 1) < 1e-6

# --- Worked example: (001) silicon film, rough typical parameters.
L, Delta, Lam, T, dens = 2.5, 0.2, 1.2, 300.0, 0.01  # nm, nm, nm, K, nm^-2
ml, mt = 0.916, 0.19
F = wall_force(L, ml)
E1 = F * L / 2
mu_si = closed_mobility(L, Delta, Lam, ml, mt, mt)
mu_iso = closed_mobility(L, Delta, Lam, 1, 1, 1)
tau = mu_si * 1e-4 * mt * sc.m_e / sc.e
mc4, md4 = 2 / (1 / ml + 1 / mt), np.sqrt(ml * mt)
mu_four = closed_mobility(L, Delta, Lam, mt, mc4, md4)
ge_l, ge_t = 1.59, 0.082
mu_ge = closed_mobility(L, Delta, Lam, ge_l, ge_t, ge_t)

# Subband occupation: (energy, spin times valley degeneracy, mass)
E4 = wall_force(L, mt) * L / 2
bands = [(E1, 4, mt), (4 * E1, 4, mt), (E4, 8, md4)]
fill = lambda EF: np.array([g * m * kT / (2 * pi * H2) * np.log1p(np.exp((EF - E) / kT))
                            for E, g, m in bands])
EF = brentq(lambda x: fill(x).sum() - dens, -1, 1)
share = fill(EF) / dens
eta = (EF - E1) / kT

spec = gaussian_spectrum(Delta, Lam)
mu_finite = thermal_mobility(mt, mt, ml, L, spec, kT, eta)
finite_iso = [thermal_mobility(m, m, m, L, spec, kT, -6.0) / mu_iso
              for m in (0.067, 0.5)]

# Static screening with the well's form factor and thermal polarizability
q_tab = np.linspace(1e-3, 2.1 * np.sqrt(2 * mt * 30 * kT / H2), 300)
z, wz = L * (xg + 1) / 2, L * wg / 2
rho = 2 / L * np.sin(pi * z / L)**2 * wz
form = np.array([rho @ np.exp(-q * abs(z[:, None] - z)) @ rho for q in q_tab])
k_E = np.sqrt(2 * mt * x_E * kT / H2)
root = np.sqrt(np.clip(1 - (2 * k_E / q_tab[:, None])**2, 0, None))
polar = 4 * mt / (2 * pi * H2) * ((1 - root) @ (w_E * minus_df(eta)))
coulomb = sc.e / (2 * sc.epsilon_0) * 1e9           # eV nm


def screened_spectrum(eps_r):
    def S(q):
        qs = np.maximum(q, 1e-3)
        chi = np.interp(qs, q_tab, form * polar)
        return spec(q) / (1 + coulomb * chi / (eps_r * qs))**2
    return S


screen = [thermal_mobility(mt, mt, ml, L, screened_spectrum(e), kT, eta) / mu_finite
          for e in (11.7, 3.9)]


def soft_energy(width, mw, mb, V):
    """Ground level of a finite well with continuous psi and psi'/m."""
    def match(k):
        kap = np.sqrt(max(2 * mb * (V - H2 * k * k / (2 * mw)) / H2, 0))
        return (k * np.sin(k * width / 2) / mw
                - kap * np.cos(k * width / 2) / mb)
    top = min(pi / width, np.sqrt(2 * mw * V / H2))
    k = brentq(match, 1e-9, top, xtol=1e-14)
    return H2 * k * k / (2 * mw)


def soft_factor(mw, mb, V, d=1e-3):
    slope = (soft_energy(L - d, mw, mb, V) - soft_energy(L + d, mw, mb, V)) / (2 * d)
    return (wall_force(L, mw) / slope)**2


assert abs(soft_factor(ml, ml, 1e6) - 1) < 0.02     # hard-wall limit
soft_si = soft_factor(ml, 0.5, 3.1)
soft_light = soft_factor(0.067, 0.067, 1.0)

xh, wh = np.polynomial.hermite.hermgauss(12)
levels = (1 + np.sqrt(2) * Delta * xh / L)**-2
wh = wh / wh.sum()
variance = wh @ levels**2 - (wh @ levels)**2
nonlinear = variance / (2 * Delta / L)**2

second_si = 2 * ml / mt * (Delta / Lam)**2
second_ge = 2 * ge_l / ge_t * (Delta / Lam)**2

# Acoustic phonons, rough silicon values: 12 eV, 2330 kg/m^3, 9000 m/s
overlap = quad(lambda s: (2 / L)**2 * np.sin(pi * s / L)**4, 0, L)[0] * 1e9
rate_ac = ((12 * sc.e)**2 * sc.k * T * mt * sc.m_e * overlap
           / (sc.hbar**3 * 2330 * 9000**2))
mu_ac = 1e4 * sc.e / (mt * sc.m_e * rate_ac)
mu_two = mu_si / 2
mu_total = 1 / (1 / mu_two + 1 / mu_ac)

print("TESTS (ratio of numerical result to formula)")
print("strip gap / (force*amplitude):", *[f"{r:.5f}" for r in gap_ratios])
print("second-order wall shift:", *[f"{r:.4f}" for r in shift_ratios])
print(f"golden-rule sum: {rate_ratio:.4f}")
print(f"Boltzmann/closed, min and max: {min(boltz_ratios):.5f} {max(boltz_ratios):.5f}")
print(f"coefficient of (k Lam)^2: {coef:.4f}")
print(f"second-order spectrum coefficient (theory 2): {second_coef:.3f}")
print("EXAMPLE INPUT")
print(f"L, Delta, Lam: {L} {Delta} {Lam} nm")
print(f"T: {T:.0f} K, kT: {1e3*kT:.2f} meV, density: {dens*1e14:.1e} cm^-2")
print(f"Si masses: {ml} {mt}; Ge masses: {ge_l} {ge_t} m0")
print("EXAMPLE RESULT, ONE ROUGH WALL")
print(f"E1: {1e3*E1:.2f} meV, wall force: {1e3*F:.2f} meV/nm")
print(f"S(0): {spec(0.0):.4f} nm^4")
print(f"tau: {1e15*tau:.1f} fs")
print(f"isotropic band, any mass: {mu_iso:.1f} cm^2/Vs")
print(f"Si twofold valleys: mass factor {(ml/mt)**2:.2f}, mu {mu_si:.0f} cm^2/Vs")
print(f"Si fourfold valleys: mc {mc4:.4f}, md {md4:.4f} m0")
print(f"Si fourfold: mass factor {mt**2/(mc4*md4):.4f}, mu {mu_four:.1f} cm^2/Vs")
print(f"Ge (111) valley: mass factor {(ge_l/ge_t)**2:.1f}, mu {mu_ge:.0f} cm^2/Vs")
print(f"Si, two uncorrelated rough walls: {mu_two:.0f} cm^2/Vs")
print("NEGLECTED EFFECTS")
print(f"thermal k*Lam, Si: {np.sqrt(2*mt*kT/H2)*Lam:.3f}")
print(f"finite Lam, Si: mu times {mu_finite/mu_si:.3f}")
print(f"finite Lam, isotropic 0.067 and 0.5 m0: {finite_iso[0]:.3f} {finite_iso[1]:.3f}")
print(f"screening, permittivity 11.7 and 3.9: mu times {screen[0]:.2f} {screen[1]:.2f}")
print(f"barrier 3.1 eV, oxide mass 0.5 m0: mu times {soft_si:.3f}")
print(f"light mass 0.067 m0: hard-wall E1 {wall_force(L,0.067)*L/2:.3f} eV")
print(f"light mass, barrier 1.0 eV: E1 {soft_energy(L,0.067,0.067,1.0):.3f} eV")
print(f"light mass, barrier 1.0 eV: mu times {soft_light:.1f}")
print(f"nonlinear E1(L): level variance times {nonlinear:.3f}")
print(f"second-order/first-order spectrum, Si: {second_si:.3f}, Ge: {second_ge:.3f}")
print(f"E1 of fourfold valleys: {1e3*E4:.1f} meV")
print(f"reduced Fermi level (EF-E1)/kT: {eta:.3f}")
print(f"occupation: lowest {100*share[0]:.2f} %, second {100*share[1]:.3f} %,"
      f" fourfold {100*share[2]:.3f} %")
print(f"broadening hbar/tau: {1e3*HBAR/tau:.2f} meV")
print("phonon input: 12 eV, 2330 kg/m^3, 9000 m/s")
print(f"acoustic-phonon mobility: {mu_ac:.0f} cm^2/Vs")
print(f"two rough walls plus acoustic phonons: {mu_total:.0f} cm^2/Vs")
print("ALL CHECKS PASSED")
```

Printed output:

```
TESTS (ratio of numerical result to formula)
strip gap / (force*amplitude): 0.99953 1.00001 0.99987
second-order wall shift: 1.0001 1.0003
golden-rule sum: 0.9997
Boltzmann/closed, min and max: 1.00002 1.00081
coefficient of (k Lam)^2: 0.7525
second-order spectrum coefficient (theory 2): 1.976
EXAMPLE INPUT
L, Delta, Lam: 2.5 0.2 1.2 nm
T: 300 K, kT: 25.85 meV, density: 1.0e+12 cm^-2
Si masses: 0.916 0.19; Ge masses: 1.59 0.082 m0
EXAMPLE RESULT, ONE ROUGH WALL
E1: 65.68 meV, wall force: 52.55 meV/nm
S(0): 0.1810 nm^4
tau: 528.3 fs
isotropic band, any mass: 210.4 cm^2/Vs
Si twofold valleys: mass factor 23.24, mu 4891 cm^2/Vs
Si fourfold valleys: mc 0.3147, md 0.4172 m0
Si fourfold: mass factor 0.2750, mu 57.9 cm^2/Vs
Ge (111) valley: mass factor 376.0, mu 79117 cm^2/Vs
Si, two uncorrelated rough walls: 2445 cm^2/Vs
NEGLECTED EFFECTS
thermal k*Lam, Si: 0.431
finite Lam, Si: mu times 1.360
finite Lam, isotropic 0.067 and 0.5 m0: 1.105 2.220
screening, permittivity 11.7 and 3.9: mu times 1.37 2.33
barrier 3.1 eV, oxide mass 0.5 m0: mu times 1.494
light mass 0.067 m0: hard-wall E1 0.898 eV
light mass, barrier 1.0 eV: E1 0.333 eV
light mass, barrier 1.0 eV: mu times 22.0
nonlinear E1(L): level variance times 1.117
second-order/first-order spectrum, Si: 0.268, Ge: 1.077
E1 of fourfold valleys: 316.7 meV
reduced Fermi level (EF-E1)/kT: -1.289
occupation: lowest 99.91 %, second 0.055 %, fourfold 0.030 %
broadening hbar/tau: 1.25 meV
phonon input: 12 eV, 2330 kg/m^3, 9000 m/s
acoustic-phonon mobility: 1289 cm^2/Vs
two rough walls plus acoustic phonons: 844 cm^2/Vs
ALL CHECKS PASSED
```
